**Persson alignment of aqueous ions with computed solids**

Each ion is shifted by $\lambda_A$ per atom of element $A$, where $\lambda_A$ is the computed minus experimental formation energy of the reference solid per $A$ atom. A solid $t$ with $n_{tA}$ atoms of $A$ and formation-energy error $\delta_t$ then dissolves with the error $\sum_A n_{tA}\lambda_A-\delta_t$, whichever ions form. The program balances the reactions by linear algebra, evaluates them from model total energies and asserts this law for two fictitious metals. It also asserts that ion–ion reactions are exact, that the ion shifts follow from exact dissolution of the reference, and that changes in the water, oxygen and metal energies have the derived effects. Phase boundaries found by root search are compared with the predicted shifts, and every changed point of the aligned map is required to involve a solid outside the exact group. In the output, the reference MO and the solid MO2, which has the same error per metal atom, dissolve with their tabulated energies, while M, M2O3, M(OH)2 and MQO3 do not. The stable phase is wrong at 5.2% of the map points with aligned ions and at 15.8% with unaligned ions, relative to the map from the model's experimental energies. These shares refer to the whole map, more than half of which lies outside the stability range of the model's water.

## Numerical check

```python
"""Persson alignment of aqueous-ion free energies with computed solids.

Result under test: if each ion is shifted by lambda_A per atom of element A,
where lambda_A = (computed - experimental formation energy of the reference
solid) per A atom, then dissolving a solid t has the error
    sum_A n_tA*lambda_A - delta_t,
delta_t = computed - experimental formation energy of t.  It vanishes for the
reference solid, whatever ions are formed.
All energies are in eV per formula unit; M and Q are fictitious metals and
all material data are round model parameters.
"""
import numpy as np
from scipy.constants import k, e
from scipy.optimize import brentq

# composition: atoms of M, Q, O, H, then charge
COMP = {
    "M": (1, 0, 0, 0, 0), "MO": (1, 0, 1, 0, 0), "M2O3": (2, 0, 3, 0, 0),
    "MO2": (1, 0, 2, 0, 0), "M(OH)2": (1, 0, 2, 2, 0),
    "QO": (0, 1, 1, 0, 0), "MQO3": (1, 1, 3, 0, 0),
    "M2+": (1, 0, 0, 0, 2), "M3+": (1, 0, 0, 0, 3),
    "HMO2-": (1, 0, 2, 1, -1), "M2O7(2-)": (2, 0, 7, 0, -2),
    "Q2+": (0, 1, 0, 0, 2),
    "H2O": (0, 0, 1, 2, 0), "H+": (0, 0, 0, 1, 1), "e-": (0, 0, 0, 0, -1),
}
COMP = {name: np.array(c, float) for name, c in COMP.items()}
# model "experimental" formation free energies
G_EXP = {"M": 0.0, "MO": -3.0, "M2O3": -7.8, "MO2": -4.5, "M(OH)2": -5.4,
         "QO": -6.0, "MQO3": -11.0, "M2+": -1.1, "M3+": -0.3,
         "HMO2-": -4.3, "M2O7(2-)": -10.0, "Q2+": -4.3,
         "H2O": -2.5, "H+": 0.0, "e-": 0.0}
# model "computed" total energies of solids and of the elements per atom
E_SOLID = {"M": -9.0, "MO": -16.8, "M2O3": -40.3, "MO2": -23.3,
           "M(OH)2": -30.9, "QO": -17.9, "MQO3": -41.65}
E_ELEMENT = np.array([-9.0, -7.0, -5.0, -3.4])
M_SOLIDS = ["M", "MO", "M2O3", "MO2", "M(OH)2"]
M_IONS = ["M2+", "M3+", "HMO2-", "M2O7(2-)"]
IONS = M_IONS + ["Q2+"]
TEMPERATURE = 298.15
KT = k * TEMPERATURE / e
PH_UNIT = KT * np.log(10.0)
ACTIVITY = 1e-6


def formation(solid, totals=E_SOLID, elements=E_ELEMENT):
    return totals[solid] - COMP[solid][:4] @ elements


def shifts(ref_m="MO", totals=E_SOLID, elements=E_ELEMENT):
    """Error per metal atom of the two reference solids."""
    dm = formation(ref_m, totals, elements) - G_EXP[ref_m]
    dq = formation("QO", totals, elements) - G_EXP["QO"]
    return np.array([dm / COMP[ref_m][0], dq / COMP["QO"][1]])


def total_scale(lam, totals=E_SOLID, elements=E_ELEMENT, water_error=0.0):
    """Every species on the scale of computed total energies."""
    energy = dict(totals)
    for name in IONS + ["H2O", "H+", "e-"]:
        energy[name] = (G_EXP[name] + COMP[name][:4] @ elements
                        + COMP[name][:2] @ lam)
    energy["H2O"] += water_error
    return energy


def balance(reactant, products):
    """Coefficients for reactant -> products + water + H+ + electrons."""
    names = list(products) + ["H2O", "H+", "e-"]
    matrix = np.array([COMP[name] for name in names]).T
    nu = np.linalg.lstsq(matrix, COMP[reactant], rcond=None)[0]
    assert np.allclose(matrix @ nu, COMP[reactant], atol=1e-10)
    assert np.linalg.matrix_rank(matrix) == len(names)
    reaction = dict(zip(names, nu))
    reaction[reactant] = -1.0
    return reaction


def reaction_energy(reaction, energy):
    return sum(nu * energy[name] for name, nu in reaction.items())


def error(solid, products, energy):
    reaction = balance(solid, products)
    return (reaction_energy(reaction, energy)
            - reaction_energy(reaction, G_EXP))


LAM = shifts()
ALIGNED = total_scale(LAM)
UNALIGNED = total_scale(np.zeros(2))
DELTA = {s: formation(s) - G_EXP[s] for s in E_SOLID}

# Error law, on explicitly balanced reactions, for every solid and ion
for solid in M_SOLIDS:
    predicted = COMP[solid][0] * LAM[0] - DELTA[solid]
    for ion in M_IONS:
        assert abs(error(solid, [ion], ALIGNED) - predicted) < 1e-9
        assert abs(error(solid, [ion], UNALIGNED) + DELTA[solid]) < 1e-9
for ion in M_IONS:
    assert abs(error("MO", [ion], ALIGNED)) < 1e-9
    assert abs(error("MO2", [ion], ALIGNED)) < 1e-9
for solid in ("M", "M2O3", "M(OH)2"):
    assert abs(error(solid, ["M2+"], ALIGNED)) > 0.05
assert abs(error("QO", ["Q2+"], ALIGNED)) < 1e-9
mixed_prediction = LAM.sum() - DELTA["MQO3"]
for ion in M_IONS:
    assert abs(error("MQO3", [ion, "Q2+"], ALIGNED)
               - mixed_prediction) < 1e-9

# The residual error is that of converting the solid into reference solids
for solid in ("M", "M2O3", "MO2", "M(OH)2"):
    assert abs(error(solid, ["MO"], ALIGNED)
               - error(solid, ["M2+"], ALIGNED)) < 1e-9
assert abs(error("MQO3", ["MO", "QO"], ALIGNED) - mixed_prediction) < 1e-9

# Reactions between ions are exact
for first in M_IONS:
    for second in M_IONS:
        if first != second:
            assert abs(error(first, [second], ALIGNED)) < 1e-9

# Ion shift demanded by exact dissolution of MO, solved ion by ion
required = {}
for ion in M_IONS:
    nu_ion = balance("MO", [ion])[ion]
    required[ion] = -error("MO", [ion], UNALIGNED) / nu_ion
    assert abs(required[ion] - COMP[ion][0] * LAM[0]) < 1e-9

# Other choices of reference solid
reference_table = {}
for ref in ("M", "MO", "M2O3"):
    scale = total_scale(shifts(ref))
    row = [error(s, ["M2+"], scale) / COMP[s][0] for s in M_SOLIDS]
    law = [DELTA[ref] / COMP[ref][0] - DELTA[s] / COMP[s][0]
           for s in M_SOLIDS]
    assert np.allclose(row, law, atol=1e-9)
    reference_table[ref] = row

# With the ion energies kept fixed, a water-energy error spoils exactness
WATER_ERROR = 0.1
wet = total_scale(LAM, water_error=WATER_ERROR)
water_effect = {}
for ion in M_IONS:
    water_effect[ion] = error("MO", [ion], wet)
    # oxygen balance counted by hand: water formed per MO dissolved
    n_water = 1.0 - COMP[ion][2] / COMP[ion][0]
    assert abs(water_effect[ion] - n_water * WATER_ERROR) < 1e-9

# Changed oxygen reference, with water kept at its experimental value
OXYGEN_CHANGE = 0.25
elements_o = E_ELEMENT + np.array([0, 0, OXYGEN_CHANGE, 0])
scale_o = total_scale(shifts(elements=elements_o), elements=elements_o)
oxygen_effect = {}
for solid in M_SOLIDS:
    change = error(solid, ["M2+"], scale_o) - error(solid, ["M2+"], ALIGNED)
    law = (COMP[solid][2] - COMP[solid][0]) * OXYGEN_CHANGE
    assert abs(change - law) < 1e-9
    oxygen_effect[solid] = change

# Changed computed energy of the metal
METAL_CHANGE = 0.3
elements_m = E_ELEMENT + np.array([METAL_CHANGE, 0, 0, 0])
totals_m = dict(E_SOLID, M=E_SOLID["M"] + METAL_CHANGE)
scale_m = total_scale(shifts(totals=totals_m, elements=elements_m),
                      totals_m, elements_m)
metal_effect = {s: error(s, ["M2+"], scale_m) - error(s, ["M2+"], ALIGNED)
                for s in M_SOLIDS}
assert abs(metal_effect["M"] + METAL_CHANGE) < 1e-9
assert all(abs(metal_effect[s]) < 1e-9 for s in M_SOLIDS[1:])


# Stability map: free energy per M atom in contact with water at pH and U
def formation_scale(energy):
    return {s: energy[s] - COMP[s][:4] @ E_ELEMENT
            for s in M_SOLIDS + M_IONS + ["H2O"]}


def potential_per_m(name, g, ph, u):
    n_m, _, n_o, n_h, charge = COMP[name]
    protons = 2 * n_o - n_h
    value = g[name] - n_o * g["H2O"] - protons * PH_UNIT * ph
    value = value - (protons + charge) * u
    if name in M_IONS:
        value = value + KT * np.log(ACTIVITY)
    return value / n_m


G_ALIGNED = formation_scale(ALIGNED)
G_UNALIGNED = formation_scale(UNALIGNED)


def boundary_ph(solid, g, u=0.0):
    return brentq(lambda x: potential_per_m(solid, g, x, u)
                  - potential_per_m("M2+", g, x, u), -20, 40)


def boundary_u(g):
    return brentq(lambda x: potential_per_m("M", g, 0.0, x)
                  - potential_per_m("M2+", g, 0.0, x), -5, 5)


SCALES = {"exp": G_EXP, "aligned": G_ALIGNED, "unaligned": G_UNALIGNED}
ph_edges = {s: {n: boundary_ph(s, g) for n, g in SCALES.items()}
            for s in ("MO", "M2O3")}
u_edges = {n: boundary_u(g) for n, g in SCALES.items()}
for solid in ph_edges:
    nu_h = balance(solid, ["M2+"])["H+"]
    for label, energy in (("aligned", ALIGNED), ("unaligned", UNALIGNED)):
        law = error(solid, ["M2+"], energy) / (nu_h * PH_UNIT)
        shift = ph_edges[solid][label] - ph_edges[solid]["exp"]
        assert abs(shift - law) < 1e-8
assert abs(ph_edges["MO"]["aligned"] - ph_edges["MO"]["exp"]) < 1e-8
law = error("M", ["M2+"], ALIGNED) / balance("M", ["M2+"])["e-"]
assert abs(u_edges["aligned"] - u_edges["exp"] - law) < 1e-8

PH, U = np.meshgrid(np.linspace(0.013, 13.987, 141),
                    np.linspace(-1.4873, 1.5127, 151))
PHASES = M_SOLIDS + M_IONS
winner = {n: np.argmin([potential_per_m(p, g, PH, U) for p in PHASES], axis=0)
          for n, g in SCALES.items()}
differs = {n: winner[n] != winner["exp"] for n in ("aligned", "unaligned")}
inexact = [PHASES.index(s) for s in ("M", "M2O3", "M(OH)2")]
involved = (np.isin(winner["exp"], inexact)
            | np.isin(winner["aligned"], inexact))
assert differs["aligned"].any()
assert np.all(involved[differs["aligned"]])

print(f"T = {TEMPERATURE} K, kT ln10 = {PH_UNIT:.5f} eV, "
      f"ion activity = {ACTIVITY:.0e}")
print("element energies M,Q,O,H (eV/atom):", E_ELEMENT)
print(f"water formation energy = {G_EXP['H2O']:.2f} eV")
print("solid: total, computed formation, exp formation, delta (eV)")
for s in E_SOLID:
    print(f"  {s:7s} {E_SOLID[s]:8.2f} {formation(s):7.2f} "
          f"{G_EXP[s]:7.2f} {DELTA[s]:6.2f}")
print(f"lambda_M = {LAM[0]:.2f}, lambda_Q = {LAM[1]:.2f} eV per atom")
print("ion: exp, aligned formation energy (eV)")
for i in IONS:
    g_ion = ALIGNED[i] - COMP[i][:4] @ E_ELEMENT
    print(f"  {i:9s} {G_EXP[i]:7.2f} {g_ion:7.2f}")
print("dissolution to M2+ (and Q2+): exp, aligned, error,"
      " unaligned error (eV)")
for s in M_SOLIDS + ["MQO3"]:
    ions = ["M2+", "Q2+"] if s == "MQO3" else ["M2+"]
    r = balance(s, ions)
    print(f"  {s:7s} {reaction_energy(r, G_EXP):7.2f} "
          f"{reaction_energy(r, ALIGNED):7.2f} "
          f"{error(s, ions, ALIGNED):+6.2f} {error(s, ions, UNALIGNED):+6.2f}")
print("MO to each ion: exp, aligned energy (eV); effect of water error")
for i in M_IONS:
    r = balance("MO", [i])
    print(f"  {i:9s} {reaction_energy(r, G_EXP):6.2f} "
          f"{reaction_energy(r, ALIGNED):6.2f} {water_effect[i]:+6.2f}")
print(f"water error used = {WATER_ERROR:.2f} eV")
print("error per M (eV) for", ", ".join(M_SOLIDS), "by reference:")
for ref, row in reference_table.items():
    print(f"  {ref:5s}", " ".join(f"{x + 0.0:+.2f}" for x in row))
print(f"O reference changed by {OXYGEN_CHANGE} eV, error changes (eV):")
print("  ", " ".join(f"{s} {v:+.2f}" for s, v in oxygen_effect.items()))
print(f"metal energy changed by {METAL_CHANGE} eV, error changes (eV):")
print("  ", " ".join(f"{s} {v:+.2f}" for s, v in metal_effect.items()))
print("boundary with M2+: exp, aligned, unaligned")
for s, row in ph_edges.items():
    print(f"  {s:5s} pH at U=0 V:", " ".join(f"{x:.3f}" for x in row.values()))
print("  M     U (V):", " ".join(f"{x:.4f}" for x in u_edges.values()))
print("map, pH 0-14, U -1.5 to 1.5 V: share with wrong phase (%)")
print(f"  aligned {100 * differs['aligned'].mean():.1f}, "
      f"unaligned {100 * differs['unaligned'].mean():.1f}")
print("OK")
```

Output:

```
T = 298.15 K, kT ln10 = 0.05916 eV, ion activity = 1e-06
element energies M,Q,O,H (eV/atom): [-9.  -7.  -5.  -3.4]
water formation energy = -2.50 eV
solid: total, computed formation, exp formation, delta (eV)
  M          -9.00    0.00    0.00   0.00
  MO        -16.80   -2.80   -3.00   0.20
  M2O3      -40.30   -7.30   -7.80   0.50
  MO2       -23.30   -4.30   -4.50   0.20
  M(OH)2    -30.90   -5.10   -5.40   0.30
  QO        -17.90   -5.90   -6.00   0.10
  MQO3      -41.65  -10.65  -11.00   0.35
lambda_M = 0.20, lambda_Q = 0.10 eV per atom
ion: exp, aligned formation energy (eV)
  M2+         -1.10   -0.90
  M3+         -0.30   -0.10
  HMO2-       -4.30   -4.10
  M2O7(2-)   -10.00   -9.60
  Q2+         -4.30   -4.20
dissolution to M2+ (and Q2+): exp, aligned, error, unaligned error (eV)
  M         -1.10   -0.90  +0.20  +0.00
  MO        -0.60   -0.60  +0.00  -0.20
  M2O3      -1.90   -2.00  -0.10  -0.50
  MO2       -1.60   -1.60  +0.00  -0.20
  M(OH)2    -0.70   -0.80  -0.10  -0.30
  MQO3      -1.90   -1.95  -0.05  -0.35
MO to each ion: exp, aligned energy (eV); effect of water error
  M2+        -0.60  -0.60  +0.10
  M3+         0.20   0.20  +0.10
  HMO2-       1.20   1.20  -0.10
  M2O7(2-)    4.25   4.25  -0.25
water error used = 0.10 eV
error per M (eV) for M, MO, M2O3, MO2, M(OH)2 by reference:
  M     +0.00 -0.20 -0.25 -0.20 -0.30
  MO    +0.20 +0.00 -0.05 +0.00 -0.10
  M2O3  +0.25 +0.05 +0.00 +0.05 -0.05
O reference changed by 0.25 eV, error changes (eV):
   M -0.25 MO +0.00 M2O3 +0.25 MO2 +0.25 M(OH)2 +0.25
metal energy changed by 0.3 eV, error changes (eV):
   M -0.30 MO +0.00 M2O3 +0.00 MO2 +0.00 M(OH)2 +0.00
boundary with M2+: exp, aligned, unaligned
  MO    pH at U=0 V: 8.071 8.071 9.761
  M2O3  pH at U=0 V: 7.353 7.634 8.761
  M     U (V): -0.7275 -0.6275 -0.7275
map, pH 0-14, U -1.5 to 1.5 V: share with wrong phase (%)
  aligned 5.2, unaligned 15.8
OK
```
